Polarization and pumped charge of the half-filled Rice–Mele chain

**The system**

A chain of spinless, non-interacting electrons has cells of length a. Cell j holds site A at x = ja and site B at x = ja + a/2, with energies +Δ and −Δ. The hopping amplitude is −(t+δ) between A and B of one cell and −(t−δ) between B and the A site of the next cell, with t > 0 fixed. There is one electron per cell, at zero temperature, and the electron charge is −e. The fixed positive background is left out, since only changes of polarization will matter.

The parameters are taken slowly once around the loop

δ = δ₀ cos θ, Δ = Δ₀ sin θ, θ from 0 to 2π, δ₀, Δ₀ > 0.

**(a) Find the bands and every point of the (δ, Δ) plane where the gap closes.**

*Answer.* Use Bloch states whose phases contain the true site positions,

|k,τ⟩ = N^(−1/2) Σⱼ exp[ik(ja+τ)] |j,τ⟩, τ = 0 for A, a/2 for B,

and write κ = ka/2. Seen from an A site, one B neighbour lies at +a/2 and the other at −a/2, so

H_AB = −(t+δ)e^{iκ} − (t−δ)e^{−iκ} = −2t cos κ − 2iδ sin κ.

Setting H_AB = h_x − ih_y gives H = h·σ, with σ the Pauli matrices and

h = (−2t cos κ, 2δ sin κ, Δ).

The energies are ±E, where

E² = Δ² + 4t² cos²κ + 4δ² sin²κ = Δ² + 4δ² + 4(t²−δ²) cos²κ.

For |δ| ≤ t the minimum is at κ = π/2 and the gap is 2√(Δ²+4δ²). For |δ| > t it is at κ = 0 and the gap is 2√(Δ²+4t²), which cannot vanish. The gap therefore closes only at δ = Δ = 0, and the loop encloses that point. Half filling means that the lower band is full.

**(b) Express the polarization through the Wannier centre x_w, and evaluate x_w for δ ≠ 0.**

*Answer.* The Wannier function of the lower band has the amplitude

w(x) = (a/2π) ∫dk e^{ikx} u_τ(k)

on the site at x = ja + τ, where u(k) is the normalized lower eigenvector and k runs over one zone of length 2π/a. Since e^{ikx}u_τ must be periodic in k, the B component of u changes sign across the zone and the A component does not. Multiplication by x acts as −i∂_k on e^{ikx}. Integration by parts, whose boundary term vanishes by this periodicity, moves the derivative onto u. Summing over sites then gives

x_w = (a/2π) ∫dk A_k, A_k = i u†∂_k u.

A phase change u → e^{iχ}u, with χ growing by 2πp across the zone (p an integer), shifts x_w by −pa. The centre is thus defined modulo a, as it must be when every cell has one. The electronic polarization, a dipole per length, is

P = −e x_w/a, modulo e.

Let β and φ be the polar and azimuthal angles of h. The lower state is

u = (sin(β/2), −e^{iφ} cos(β/2)).

Indeed, the first row of h·σ u is E[cos β sin(β/2) − sin β cos(β/2)] = −E sin(β/2), and the second row works likewise. Across the zone κ grows by π, h_x and h_y change sign, φ changes by ±π, and the B component changes sign as required. The derivatives of the real factors cancel in u†∂_k u, which leaves

A_k = −cos²(β/2) ∂_kφ = −½(1 + Δ/E) ∂_kφ.

The angle φ obeys

∂_κφ = (h_x ∂_κh_y − h_y ∂_κh_x)/(h_x²+h_y²) = −4tδ/R²,

R² = 4t² cos²κ + 4δ² sin²κ.

Because dk A_k = dκ A_κ, and κ covers 0 to π,

x_w/a = (1/4π) ∫₀^π dκ (4tδ/R²)(1 + Δ/E).

The first term is minus the total change of φ, divided by 4π. As h_x runs from −2t to 2t, φ falls from π to 0 if δ > 0 and rises from −π to 0 if δ < 0. This term is therefore sgn(δ)/4. In the second term write

R² = 4t²(1 − n sin²κ), n = 1 − δ²/t²,

E² = (Δ²+4t²)(1 − m sin²κ), m = 4(t²−δ²)/(Δ²+4t²).

The halves 0 to π/2 and π/2 to π contribute equally. With the complete elliptic integral

Π(n|m) = ∫₀^{π/2} dκ / [(1 − n sin²κ)√(1 − m sin²κ)],

the result is

x_w/a = sgn(δ)/4 + δΔ Π(n|m) / [2πt √(Δ²+4t²)], modulo 1.

At Δ = 0 the centre is at +a/4 for δ > 0 and at −a/4 for δ < 0. In both cases this is the middle of the stronger bond.

**(c) Follow the centre around the loop. How many electrons does the change of polarization represent? Extend the result to any closed loop that keeps the gap open.**

*Answer.* The formula must be joined across δ = 0. For small δ the factor 4tδ/R² is concentrated near κ = π/2. With y = κ − π/2,

∫dy 4tδ/(4t²y² + 4δ²) → π sgn(δ),

while E → |Δ| there. Hence

x_w/a → ¼ sgn(δ)[1 + sgn(Δ)].

For Δ < 0 both sides give 0, the position of A, which is then the lower site. For Δ > 0 they give +1/2 and −1/2, which are B sites one cell apart. While the gap is open the lower-band projector varies smoothly, so x_w modulo a is continuous. The jump in the formula at Δ > 0 is a change of label, and continuous following adds +1 there when δ passes from positive to negative.

On the stated loop this happens once, at θ = 90°. The crossing at θ = 270° needs no correction. The centre therefore passes

a/4 → a/2 → 3a/4 → a → 5a/4

at the successive quarter turns. After the cycle the Hamiltonian is the same, but each centre has moved by +a:

Δx_w = a, ΔP = −e.

This is exactly one electron, moved towards +x. The values of δ₀ and Δ₀ do not enter.

For a general gapped loop, count the crossings of the positive Δ axis: +1 from δ > 0 to δ < 0, −1 in the other direction. The net count is the counterclockwise winding number W about the origin, so Δx_w = Wa. A loop that does not wind around the origin pumps nothing. A loop through the origin has no gap at that point, and the argument fails.

**(d) Show that the polarization change is the charge really transported in a slow cycle.**

*Answer.* Write the density matrix at each k as ½(1 + n·σ). The equation iħ∂_tρ = [H,ρ] becomes

ħ ∂_t n = 2h × n.

Let ĥ = h/E. The filled lower band has n = −ĥ. For a slow, smoothly started drive put n = −ĥ + n₁ with n₁ ⊥ ĥ, and drop ∂_t n₁, which is of second order in slowness:

−ħ ∂_tĥ = 2E ĥ × n₁, so n₁ = (ħ/2E) ĥ × ∂_tĥ.

Substitution confirms this, because ĥ × (ĥ × ∂_tĥ) = −∂_tĥ.

The velocity is v = (1/ħ) n·∂_k h, with ∂_k h = ĥ ∂_kE + E ∂_kĥ. Therefore

v = −(1/ħ)∂_kE + ½ ∂_kĥ·(ĥ × ∂_tĥ) = −(1/ħ)∂_kE − ½ ĥ·(∂_kĥ × ∂_tĥ).

The first term integrates to zero over the full band. For the second, polar angles give

−½ ĥ·(∂_kĥ × ∂_tĥ) = −½(∂_t cos β ∂_kφ − ∂_k cos β ∂_tφ) = ∂_tA_k − ∂_kA_t,

with A_t = −½(1+cos β)∂_tφ. Since A_t is periodic in k, its derivative integrates to zero, and

(a/2π) ∫dk v = dx_w/dt.

The polar form holds for δ ≠ 0; continuity covers the isolated instants with δ = 0. The current −e(dx_w/dt)/a, which is the average over the two bonds of a cell, thus carries −e per cycle. The polarization change is an exact integer multiple of e, whereas the charge carried equals it in the adiabatic limit.

**(e) Does the centre ever move backwards on the stated loop?**

*Answer.* The derivatives of h are

∂_κh = (2t sin κ, 2δ₀ cos θ cos κ, 0),

∂_θh = (0, −2δ₀ sin θ sin κ, Δ₀ cos θ).

Their cross product is

(2δ₀Δ₀ cos²θ cos κ, −2tΔ₀ sin κ cos θ, −4tδ₀ sin²κ sin θ).

Its scalar product with h is

−4tδ₀Δ₀[cos²θ cos²κ + cos²θ sin²κ + sin²θ sin²κ] = −4tδ₀Δ₀(1 − sin²θ cos²κ).

Dividing by E³ converts h to ĥ. With the factor −½ from part (d),

(1/a) dx_w/dθ = (tδ₀Δ₀/π) ∫₀^π dκ (1 − sin²θ cos²κ)/E³ > 0.

The motion is one-way. Integrating this over θ is a second route to the pumped number, and numerical quadrature with the values of part (f) gives 1.00000000.

**(f) Take t = 2.00 eV, δ₀ = 0.85 eV, Δ₀ = 1.70 eV and a = 0.52 nm. Evaluate the cycle, convert it to a sheet polarization and a current at 10 GHz, and judge the neglected effects.**

*Answer.* Here Δ₀ = 2δ₀, so Δ² + 4δ² = Δ₀² all along the loop and the gap stays at 2 × 1.70 = 3.40 eV. The centre lies at

θ = 0°: 0.2500 a
θ = 45°: 0.3875 a
θ = 90°: 0.5000 a
θ = 135°: 0.6125 a
θ = 180°: 0.7500 a
θ = 360°: 1.2500 a

The total shift is 0.52 nm. The first eighth of the loop moves 0.1375 electron, averaged over the two bonds of a cell, so an open path is not quantized. On such a path the counts through the two bonds differ by the change in the occupation of B; over a full slow cycle they agree.

Eigenvectors followed numerically confirm the winding rule. Moving the loop's centre to (0.3, 0.4) eV leaves the shift at one cell; moving it to (1.2, 0) eV, so that the origin lies outside, gives zero. The original loop gives −1 when reversed and 2 when run twice.

With one chain per hexagonal area S = (√3/2)(0.32 nm)² = 0.0887 nm², the sheet polarization changes by

−e/S = −181 µC/cm².

At 10 GHz the current magnitude per chain, averaged over a cycle, is ef = 1.60 nA.

*Finite speed.* The time-dependent Schrödinger equation was solved with θ = 2πs − sin 2πs, s being the elapsed fraction of the cycle. The electrons crossing a cell boundary numbered 0.640 for a 1 fs cycle, 1.0008 for 3 fs, 0.99993 for 10 fs and 0.99990 for 30 fs. The last deficit is not smaller than the one before, and the integration step explains its size. With h held constant during a step t_s, let ĥ turn by a small angle ε. During the step n turns about the fixed line of ĥ by the angle 2Et_s/ħ. In steady motion n starts the step a distance ε/2 behind −ĥ and w to the side, and ends it ε/2 ahead and again w to the side; the next turn of ĥ by ε then restores the starting position. Half the turning angle therefore obeys tan(Et_s/ħ) = ε/(2w), where w is the sideways lag. Compared with the continuous lag ε/(2Et_s/ħ), it is smaller by the fraction (Et_s/ħ)²/3. For t_s = 0.005 fs and E between 1.7 and 4.3 eV this is 0.6 to 3.6 × 10⁻⁴, which covers the deficit of 1.0 × 10⁻⁴. The long runs thus confirm one electron to about 10⁻⁴. Both use the same step, so the difference of 3 × 10⁻⁵ between them is mainly an effect of speed. At 10 GHz the drive quantum is 1.2 × 10⁻⁵ of the gap.

*Temperature.* At 500 K, with the chemical potential at mid-gap, at most 4.4 × 10⁻¹⁹ electrons per cell are excited.

*Static field.* At 3.0 MV/cm the energy drop is eFa = 0.156 eV per cell. With h linearized about κ = π/2, h ≈ (2ty, 2δ, Δ), the Landau–Zener probability per passage through the zone is exp[−π(Δ²+4δ²)/(ta eF)], the same all round this loop. Keeping the curvature of h_y gives E² ≈ Δ₀² + 4(t²−δ²)y², which replaces t by √(t²−δ²) and makes the estimate largest at δ = 0, that is at θ = 90° and 270°:

exp[−πΔ₀²/(ta eF)] = exp[−π(1.70)²/(2.00 × 0.52 × 0.30)] ≈ 2 × 10⁻¹³.

Since Δ₀/2t = 0.43 is not very small, this is an order of magnitude. One 10 GHz cycle contains eFa/(hf) ≈ 4 × 10³ passages. Added as independent probabilities, they give about 10⁻⁹ per electron.

*Disorder.* Random site energies within ±0.5 eV shift each level by at most 0.5 eV, so the gap is at least 2.4 eV. In one such ring of 31 cells the smallest gap was 3.11 eV, and one electron was still pumped.

*Comparison with GaN.* The gap, the cell length and the 0.32 nm lattice constant are rough values for GaN, and the field is close to its breakdown field. Breakdown involves impact ionization, which this chain leaves out, so the small tunnelling probability does not show that a real device withstands the field. The chain is not a model of its bands, and GaN transistors do not perform this cycle. Their interface polarization charges are roughly of order 1 µC/cm², about a hundred times below e/S. They come from differences between materials along open paths, so the integer result does not fix them. Spin alone, without interactions, would double the pumped charge to 2e per chain. Doping and defects in real devices supply carriers far beyond the thermal figure above. Their conduction would add to the pumped current, and with a partly filled band the pumped charge itself need not be an integer. Electron interactions and lattice motion are also left out here. Further digits are in the numerical output.

Computed values

```
mean hopping t = 2.00 eV
hopping amplitude d0 = 0.85 eV
site-energy amplitude D0 = 1.70 eV
cell length a = 0.52 nm
smallest gap on loop = 3.4000 eV
largest value of the minimum gap on loop = 3.4000 eV
theta =   0 deg: centre = 0.25000 a
theta =  45 deg: centre = 0.38754 a
theta =  90 deg: centre = 0.50000 a
theta = 135 deg: centre = 0.61246 a
theta = 180 deg: centre = 0.75000 a
theta = 225 deg: centre = 0.88754 a
theta = 270 deg: centre = 1.00000 a
theta = 315 deg: centre = 1.11246 a
theta = 360 deg: centre = 1.25000 a
worst |closed form - Berry phase| = 1.8e-08 a
shift, stated loop = 1.000000 a
shift, displaced enclosing loop = 1.000000 a
shift, loop missing the point = 0.000000 a
shift, reversed loop = -1.000000 a
shift, loop run twice = 2.000000 a
integrated curvature = 1.00000000 electrons
cycle of    1 fs: crossed = 0.6402685 electrons
cycle of    3 fs: crossed = 1.0007912 electrons
cycle of   10 fs: crossed = 0.9999259 electrons
cycle of   30 fs: crossed = 0.9998988 electrons
centre shift = 0.5200 nm
polarization change = -1.602177e-19 C (dipole/length)
rough basal lattice constant = 0.32 nm
area per chain = 0.0887 nm^2
sheet polarization change = -180.7 uC/cm2
drive frequency = 10 GHz
current magnitude per chain = 1.6022 nA
drive quantum / gap = 1.22e-05
temperature = 500 K
thermally excited electrons per cell, at most = 4.4e-19
static field = 3.0 MV/cm
field energy per cell = 0.156 eV
tunnelling probability per zone crossing = 2.3e-13
tunnelling test, evolved = 0.3654
tunnelling test, formula = 0.3653
disorder half-width = 0.50 eV, ring of 31 cells
smallest gap of disordered ring = 3.113 eV
electrons pumped in disordered ring = 1.000000
```
